**Langer WKB quantization of the Coulomb problem: radial action by contours, exact levels and higher orders**

For the radial equation $u''+[-\kappa^2+2g/r-l(l+1)/r^2]u=0$ in atomic units, with $g=\mu Z$, $E=-\kappa^2/(2\mu)$ and $\nu=g/\kappa$, the action $I=\int|p|\,dr$ between the turning points $r_1,r_2$ for angular momentum $L$ equals $\pi(\nu-L)$. The map $r=e^x$, $u=e^{x/2}w$ turns $l(l+1)$ into $(l+\frac12)^2$, and $I=\pi(n_r+\frac12)$ with $L=l+\frac12$ gives the exact levels $E=-\mu Z^2/(2n^2)$, $n=n_r+l+1$. The program asserts the terminating series solution, the operator identity of the map and its effect on an exact eigenfunction, the Airy phase $\pi/4$, and the agreement of the action from quadrature in $r$ and in $x$ with the formula and with numerical loop integrals round the cut, a large circle and the origin. It asserts that WKB orders 2 to 4 of the logarithmic derivative integrate to zero round the cut in $x$ and to $-2\pi i$ times the expansion coefficients of $\sqrt{L^2+\hbar^2/4}$ in $r$, and that quadrature WKB levels match a Chebyshev diagonalization, with the right node counts, to a relative $10^{-7}$ for states up to $n=10$. It also asserts the limits of the WKB validity parameter and the small-$r$ exponents at the origin, and that the WKB logarithmic derivative differs from the exact one. The output treats hydrogen at $n=10$: Langer WKB and diagonalization both give $-0.13598287$ eV for $l=0,1,2,9$, while $L=\sqrt{l(l+1)}$ produces spurious defects, $0.085786$ for $l=1$, and shifts such as $-2.36\times10^{-3}$ eV.

## Program and output

```python
# Result under test (atomic units): for u'' + [-kap^2 + 2g/r - l(l+1)/r^2] u = 0 with
# g = mu*Z, E = -kap^2/(2 mu), nu = g/kap, D = kap^2 r^2 - 2 g r + L^2, p^2 = -D/r^2:
#   action I = int p dr between turning points r1, r2 equals pi (nu - L);
#   r = exp(x), u = exp(x/2) w turns l(l+1) into (l+1/2)^2;
#   I = pi (n_r + 1/2) with L = l+1/2 gives the exact E = -mu Z^2/(2 n^2), n = n_r+l+1;
#   WKB orders k >= 2 of the log-derivative y integrate to zero round the cut in x, and
#   to -2 pi i a_k in r, where sum a_k h^k = h/2 + sqrt(L^2 + h^2/4).
# s = kap sqrt(r-r1) sqrt(r-r2), p = i s/r, y0 = -s (x form) or -s/r (r form).
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.optimize import brentq
from scipy.special import airy, genlaguerre
from sympy.physics.hydrogen import R_nl

hartree = const.physical_constants['Hartree energy in eV'][0]
bohr = const.physical_constants['Bohr radius'][0] * 1e10
mu_H = const.m_p / (const.m_p + const.m_e)
t_gl, w_gl = np.polynomial.legendre.leggauss(400)
theta, w_theta = np.pi * (t_gl + 1) / 2, np.pi * w_gl / 2

def turning(g, kap, L):
    r2 = (g + np.sqrt(g * g - (kap * L) ** 2)) / kap ** 2
    return L * L / (kap ** 2 * r2), r2

def quad_between(f, a, b):
    pts = (a + b) / 2 - (b - a) / 2 * np.cos(theta)
    return np.sum(w_theta * f(pts) * (b - a) / 2 * np.sin(theta))

def action_r(g, kap, L):
    f = lambda q: np.sqrt(np.clip(-kap ** 2 + 2 * g / q - L * L / q ** 2, 0, None))
    return quad_between(f, *turning(g, kap, L))

def action_x(g, kap, L):
    r1, r2 = turning(g, kap, L)
    f = lambda q: np.sqrt(np.clip(-kap**2 * np.exp(2*q) + 2*g*np.exp(q) - L*L, 0, None))
    return quad_between(f, np.log(r1), np.log(r2))

def loop(f, left, right, npts=40000):
    # counterclockwise circle integral of f(z) dz through the real points left, right
    e = np.exp(2j * np.pi * (np.arange(npts) + 0.5) / npts)
    rad = (right - left) / 2
    return np.sum(f((left + right) / 2 + rad * e) * 1j * rad * e) * 2 * np.pi / npts

def s_branch(z, g, kap, L):
    r1, r2 = turning(g, kap, L)
    return kap * np.sqrt(z - r1) * np.sqrt(z - r2)

def wkb_nu(g, L, nr):
    return brentq(lambda v: action_r(g, g / v, L) - np.pi * (nr + 0.5),
                  L + 1e-6, L + nr + 5, xtol=1e-13)

def chebyshev_levels(l, mu, Z, count, N=220):
    box = 600.0 / (mu * Z)
    xs = np.cos(np.pi * np.arange(N + 1) / N)
    c = np.ones(N + 1); c[0] = c[-1] = 2; c *= (-1.0) ** np.arange(N + 1)
    Dm = np.outer(c, 1 / c) / (xs[:, None] - xs[None, :] + np.eye(N + 1))
    Dm -= np.diag(Dm.sum(axis=1))
    D2 = ((2 / box) ** 2 * (Dm @ Dm))[1:-1, 1:-1]
    rr = (box * (1 - xs) / 2)[1:-1]
    H = -D2 / (2 * mu) + np.diag(l * (l + 1) / (2 * mu * rr ** 2) - Z / rr)
    val, vec = np.linalg.eig(H)
    idx = np.argsort(val.real)[:count]
    assert np.max(np.abs(val[idx].imag)) < 1e-10
    nodes = []
    for i in idx:
        v = vec[:, i].real
        v = v[np.abs(v) > 1e-6 * np.abs(v).max()]
        nodes.append(int(np.sum(v[1:] * v[:-1] < 0)))
    return val[idx].real, nodes

# terminating power series solves the radial equation
r, x, a = sp.symbols('r x a', positive=True)
gq, lq, nq = sp.Rational(7, 5), 1, 4
kq = gq / nq
coef = [sp.Integer(1)]
for j in range(nq - lq):
    coef.append(2 * (kq * (j + lq + 1) - gq) / ((j + 1) * (j + 2 * lq + 2)) * coef[-1])
assert coef[-1] == 0
u = r ** (lq + 1) * sp.exp(-kq * r) * sum(cj * r ** j for j, cj in enumerate(coef))
res = sp.diff(u, r, 2) + (-kq ** 2 + 2 * gq / r - lq * (lq + 1) / r ** 2) * u
assert sp.expand(res * sp.exp(kq * r)) == 0

# Langer map: operator identity for any exponent a, then on an exact eigenfunction
wf = sp.sin(x) + x ** 2
lhs = r ** (2 - a) * sp.diff(r ** a * wf.subs(x, sp.log(r)), r, 2)
rhs = (wf.diff(x, 2) + (2 * a - 1) * wf.diff(x) + a * (a - 1) * wf).subs(x, sp.log(r))
for av, rv in [(0.5, 0.3), (0.2, 2.7), (1.3, 5.0)]:
    assert abs(sp.N((lhs - rhs).subs({a: av, r: rv}))) < 1e-11
w_ex = sp.exp(-x / 2) * (r * R_nl(3, 1, r, 1)).subs(r, sp.exp(x))
for xv in [sp.Rational(1, 10), sp.Rational(7, 10), sp.Rational(5, 2)]:
    base = (w_ex.diff(x, 2) / w_ex - sp.exp(2 * x) / 9 + 2 * sp.exp(x)).subs(x, xv)
    assert abs(sp.N(base, 25) - 2.25) < 1e-12

# Airy phase pi/4 (leading correction is of size 5/(72 zeta))
for z in [30.0, 41.3, 57.9]:
    zeta = 2 / 3 * z ** 1.5
    assert abs(airy(-z)[0] * np.sqrt(np.pi) * z**0.25 - np.sin(zeta + np.pi/4)) < 0.1 / zeta

# WKB orders from the Riccati recursion, with ds/dr = D'/(2 s)
s, ks, gs, Ls, h = sp.symbols('s ks gs Ls h', positive=True)
d_r = lambda f: sp.diff(f, r) + sp.diff(f, s) * (ks ** 2 * r - gs) / s
def orders(y0, deriv, kmax=4):
    y = [y0]
    for k in range(1, kmax + 1):
        tot = deriv(y[k - 1]) + sum(y[j] * y[k - j] for j in range(1, k))
        y.append(sp.expand(-tot / (2 * y0)))
    return [sp.lambdify((r, s, ks, gs), yk, 'numpy') for yk in y]
y_x = orders(-s, lambda f: r * d_r(f))
y_r = orders(-s / r, d_r)
ser = sp.series(h / 2 + sp.sqrt(Ls ** 2 + h ** 2 / 4), h, 0, 5).removeO()
a_k = [ser.coeff(h, k) for k in range(5)]

def cut_integrals(g, kap, L):
    r1, r2 = turning(g, kap, L)
    fx = [loop(lambda q: f(q, s_branch(q, g, kap, L), kap, g) / q, r1 / 2, 2 * r2)
          / (2j * np.pi) for f in y_x]
    fr = [loop(lambda q: f(q, s_branch(q, g, kap, L), kap, g), r1 / 2, 2 * r2)
          / (2j * np.pi) for f in y_r]
    return fx, fr

for g, kap, L in [(1.0, 0.3, 1.7), (2.0, 0.45, 0.9), (mu_H, mu_H / 10, np.sqrt(2))]:
    r1, r2 = turning(g, kap, L)
    p = lambda q: 1j * s_branch(q, g, kap, L) / q
    I = action_r(g, kap, L)
    assert abs(I - np.pi * (g / kap - L)) < 1e-10
    assert abs(action_x(g, kap, L) - I) < 1e-10
    mid = (r1 + r2) / 2
    assert p(mid - 1e-12j).real > 0 > p(mid + 1e-12j).real
    assert abs(loop(p, r1 / 2, 2 * r2) - 2 * I) < 1e-9
    assert abs(loop(p, -2 * r2, 2 * r2) - 2 * np.pi * g / kap) < 1e-9
    assert abs(loop(p, -r1 / 2, r1 / 2) - 2 * np.pi * L) < 1e-9
    fx, fr = cut_integrals(g, kap, L)
    assert abs(fx[1] + 0.5) < 1e-9 and abs(fr[1] + 0.5) < 1e-9
    for k in (2, 3, 4):
        assert abs(fx[k]) < 1e-8
        assert abs(fr[k] + float(a_k[k].subs(Ls, L))) < 1e-8

# levels: quadrature WKB against diagonalization and against the closed formula
n = 10
table = {}
for mu, Z, ls in [(mu_H, 1, range(n)), (0.8, 2, (0, 2))]:
    for l in ls:
        E_num, nodes = chebyshev_levels(l, mu, Z, n - l)
        assert nodes == list(range(n - l))
        for nr in range(n - l):
            E_wkb = -mu * Z ** 2 / (2 * wkb_nu(mu * Z, l + 0.5, nr) ** 2)
            assert abs(E_wkb / E_num[nr] - 1) < 1e-7
            assert abs(E_num[nr] * 2 * (nr + l + 1) ** 2 / (-mu * Z ** 2) - 1) < 1e-7
        if Z == 1:
            table[l] = (E_wkb, E_num[-1])

print(f"hartree = {hartree:.6f} eV; bohr = {bohr:.6f} angstrom")
print(f"reduced mass mu = {mu_H:.8f} electron masses; Z = 1; n = {n}")
l = 1; nr = n - l - 1; g = mu_H; L = l + 0.5; L0 = np.sqrt(l * (l + 1))
nu = wkb_nu(g, L, nr); kap = g / nu
r1, r2 = turning(g, kap, L)
print(f"l=1: n_r = {nr}; L = {L}; WKB root nu = {nu:.8f}")
print(f"l=1: kappa = {kap / bohr:.6f} 1/angstrom")
print(f"l=1: r1 = {r1 * bohr:.5f} angstrom; r2 = {r2 * bohr:.4f} angstrom")
p = lambda q: 1j * s_branch(q, g, kap, L) / q
print(f"l=1: I/pi quadrature in r = {action_r(g, kap, L) / np.pi:.8f}")
print(f"l=1: I/pi quadrature in x = {action_x(g, kap, L) / np.pi:.8f}")
print(f"l=1: loop/(2 pi), cut = {loop(p, r1 / 2, 2 * r2).real / (2 * np.pi):.8f}")
print(f"l=1: loop/(2 pi), large circle = {loop(p, -2*r2, 2*r2).real / (2*np.pi):.8f}")
print(f"l=1: loop/(2 pi), origin = {loop(p, -r1/2, r1/2).real / (2*np.pi):.8f}")

lag = genlaguerre(nr, 2 * l + 1); dlag = lag.deriv()
y_exact = lambda q: l + 0.5 - g*q/n + (2*g*q/n) * dlag(2*g*q/n) / lag(2*g*q/n)
count = loop(lambda q: y_exact(q) / q, r1 / 2, 2 * r2) / (2j * np.pi)
assert abs(count - nr) < 1e-8
print(f"l=1: exact (1/2 pi i) loop of w'/w dx = {count.real:.8f}")
fx, _ = cut_integrals(g, kap, L)
_, fr = cut_integrals(g, kap, L0)
assert max(abs(v) for v in fx[2:]) < 1e-8
print(f"x form, L=1.5: orders 0,1 = {fx[0].real:.8f}, {fx[1].real:.8f}")
print(f"x form: largest |order 2,3,4| = {max(abs(v) for v in fx[2:]):.0e}")
print(f"r form, L = sqrt2 = {L0:.6f}: order 2 = {fr[2].real:.6f}, "
      f"order 4 = {fr[4].real:.6f}")
sum2, sum4 = L0 - fr[2].real, L0 - fr[2].real - fr[4].real
assert abs(sum4 - L) < abs(sum2 - L) < abs(L0 - L) and abs(sum4 - L) < 3e-4
print(f"effective L through order 2 = {sum2:.6f}; through order 4 = {sum4:.6f}")

# behaviour at the origin: validity parameters by finite differences, exponents of u
Dfun = lambda q, LL: kap ** 2 * q * q - 2 * g * q + LL * LL
q0 = 1e-5; dq = 1e-3 * q0
for LL, name in [(L0, 'sqrt2'), (L, '1.5')]:
    val_r = ((q0+dq)/np.sqrt(Dfun(q0+dq, LL)) - (q0-dq)/np.sqrt(Dfun(q0-dq, LL))) / (2*dq)
    val_x = q0 * (Dfun(q0 + dq, LL) ** -0.5 - Dfun(q0 - dq, LL) ** -0.5) / (2 * dq)
    assert abs(val_r * LL - 1) < 1e-4 and abs(val_x * LL ** 3 / (g * q0) - 1) < 1e-3
    s0 = -np.sqrt(Dfun(q0, LL))
    expo = q0 * (y_r[0](q0, s0, kap, g) + y_r[1](q0, s0, kap, g))
    assert abs(expo - LL - 0.5) < 1e-4
    print(f"L={name}, r={q0*bohr:.2e} angstrom: validity in r = {val_r:.4f}, "
          f"in x = {val_x:.2e}, WKB exponent = {expo:.4f}")
assert abs(y_exact(q0) + 0.5 - (l + 1)) < 1e-4
print(f"exact small-r exponent of u = {y_exact(q0) + 0.5:.4f}")

# the WKB wavefunction is not exact
q1 = 1.5 * r2; s1 = np.sqrt(Dfun(q1, L))
part = np.cumsum([f(q1, s1, kap, g) for f in y_x]); ye = y_exact(q1)
err = np.abs(part - ye)
assert err[1] > 1e-2 and err[2] < 0.4 * err[1] and err[4] < err[2]
print(f"r = 1.5 r2 = {q1 * bohr:.3f} angstrom: exact w'/w = {ye:.5f}")
print(f"WKB w'/w through order 1, 2, 4 = {part[1]:.5f}, {part[2]:.5f}, {part[4]:.5f}")

E_n = -mu_H / (2 * n * n)
print(f"formula E_10 = {E_n * hartree:.8f} eV = {E_n:.9f} hartree")
for l in (0, 1, 2, 9):
    nu0 = wkb_nu(mu_H, np.sqrt(l * (l + 1.0)), n - l - 1)
    defect = n - nu0
    assert abs(defect - (l + 0.5 - np.sqrt(l * (l + 1.0)))) < 1e-9
    if l > 0:
        assert 0 < defect - 1 / (8 * (l + 0.5)) < 1.2 / (128 * (l + 0.5) ** 3)
    E0 = -mu_H / (2 * nu0 ** 2)
    est = -mu_H * defect / n ** 3
    assert abs((E0 - E_n) / est - 1) < 2 * defect / n
    print(f"l={l}: Langer WKB = {table[l][0] * hartree:.8f} eV; "
          f"diagonalization = {table[l][1] * hartree:.8f} eV")
    print(f"l={l}: l(l+1) WKB = {E0 * hartree:.8f} eV; defect = {defect:.6f}; "
          f"1/(8(l+1/2)) = {1 / (8 * (l + 0.5)):.6f}")
    print(f"l={l}: shift = {(E0 - E_n) * hartree:.4e} eV; "
          f"estimate -mu*defect/n^3 = {est * hartree:.4e} eV")
print("all tests passed")
```

Output:

```
hartree = 27.211386 eV; bohr = 0.529177 angstrom
reduced mass mu = 0.99945568 electron masses; Z = 1; n = 10
l=1: n_r = 8; L = 1.5; WKB root nu = 10.00000000
l=1: kappa = 0.188870 1/angstrom
l=1: r1 = 0.59904 angstrom; r2 = 105.2940 angstrom
l=1: I/pi quadrature in r = 8.50000000
l=1: I/pi quadrature in x = 8.50000000
l=1: loop/(2 pi), cut = 8.50000000
l=1: loop/(2 pi), large circle = 10.00000000
l=1: loop/(2 pi), origin = 1.50000000
l=1: exact (1/2 pi i) loop of w'/w dx = 8.00000000
x form, L=1.5: orders 0,1 = 8.50000000, -0.50000000
x form: largest |order 2,3,4| = 3e-15
r form, L = sqrt2 = 1.414214: order 2 = -0.088388, order 4 = 0.002762
effective L through order 2 = 1.502602; through order 4 = 1.499840
L=sqrt2, r=5.29e-06 angstrom: validity in r = 0.7071, in x = 3.53e-06, WKB exponent = 1.9142
L=1.5, r=5.29e-06 angstrom: validity in r = 0.6667, in x = 2.96e-06, WKB exponent = 2.0000
exact small-r exponent of u = 2.0000
r = 1.5 r2 = 157.941 angstrom: exact w'/w = -18.13094
WKB w'/w through order 1, 2, 4 = -18.19079, -18.11799, -18.12891
formula E_10 = -0.13598287 eV = -0.004997278 hartree
l=0: Langer WKB = -0.13598287 eV; diagonalization = -0.13598287 eV
l=0: l(l+1) WKB = -0.15067354 eV; defect = 0.500000; 1/(8(l+1/2)) = 0.250000
l=0: shift = -1.4691e-02 eV; estimate -mu*defect/n^3 = -1.3598e-02 eV
l=1: Langer WKB = -0.13598287 eV; diagonalization = -0.13598287 eV
l=1: l(l+1) WKB = -0.13834634 eV; defect = 0.085786; 1/(8(l+1/2)) = 0.083333
l=1: shift = -2.3635e-03 eV; estimate -mu*defect/n^3 = -2.3331e-03 eV
l=2: Langer WKB = -0.13598287 eV; diagonalization = -0.13598287 eV
l=2: l(l+1) WKB = -0.13736706 eV; defect = 0.050510; 1/(8(l+1/2)) = 0.050000
l=2: shift = -1.3842e-03 eV; estimate -mu*defect/n^3 = -1.3737e-03 eV
l=9: Langer WKB = -0.13598287 eV; diagonalization = -0.13598287 eV
l=9: l(l+1) WKB = -0.13634168 eV; defect = 0.013167; 1/(8(l+1/2)) = 0.013158
l=9: shift = -3.5881e-04 eV; estimate -mu*defect/n^3 = -3.5810e-04 eV
all tests passed
```
